# In-plane subband mass of a layered well from the Hellmann-Feynman theorem

## 1. A square well with one barrier material

An electron is confined along $z$ to a layer $|z|<a$ and moves freely in the plane with wavevector $k$. Hartree atomic units are used until the numerical example. Let the mass for motion along $z$ be $m$ everywhere, but let the in-plane mass be $m_w$ in the well and $m_b$ in the barriers. The band edge is $0$ in the well and $V_0$ in the barriers.

The in-plane kinetic energy is $k^2/2m_w$ in the well and $k^2/2m_b$ in the barriers. Motion along $z$ therefore sees a well whose floor is raised by $k^2/2m_w$ and whose depth is

$$V_0(k)=V_0+\frac{k^2}{2}\left(\frac1{m_b}-\frac1{m_w}\right).$$

If $\varepsilon(V_0)$ is the bound energy in a well of depth $V_0$, measured from its floor, then

$$E(k)=\frac{k^2}{2m_w}+\varepsilon\big(V_0(k)\big).$$

Expanding to order $k^2$ and writing $E=E(0)+k^2/2m^*$ gives

$$\frac1{m^*}=\frac1{m_w}+\varepsilon'(V_0)\left(\frac1{m_b}-\frac1{m_w}\right).\tag{1}$$

It remains to find $\varepsilon'$. The lowest state is $\cos qz$ inside and decays as $e^{-\kappa|z|}$ outside, with $q^2=2m\varepsilon$ and $\kappa^2=2m(V_0-\varepsilon)$. Matching value and slope at $z=a$ gives $q\tan qa=\kappa$. Differentiate this with respect to $V_0$, using $q'=m\varepsilon'/q$ and $\kappa'=m(1-\varepsilon')/\kappa$:

$$\left(\tan qa+\frac{qa}{\cos^2qa}\right)\frac{\varepsilon'}{q}=\frac{1-\varepsilon'}{\kappa}.$$

Since $\tan qa=\kappa/q$ and $1/\cos^2qa=(q^2+\kappa^2)/q^2$,

$$\frac{1-\varepsilon'}{\varepsilon'}=\frac{\kappa\,[\kappa+a(q^2+\kappa^2)]}{q^2}.\tag{2}$$

Now compare the probabilities $P_w$ and $P_b$ of finding the electron in the well and in the barriers. Before normalization the two integrals of the density are

$$\int_{-a}^{a}\cos^2qz\,dz=a+\frac{\sin 2qa}{2q}=a+\frac{\kappa}{q^2+\kappa^2},$$

$$2\cos^2(qa)\int_0^\infty e^{-2\kappa x}dx=\frac{q^2}{\kappa(q^2+\kappa^2)}.$$

Their ratio $P_w/P_b$ is the right side of (2). Because $P_w=1-P_b$, it follows that $\varepsilon'=P_b$, and (1) becomes

$$\frac1{m^*}=\frac{P_w}{m_w}+\frac{P_b}{m_b}.$$

Two limits show the meaning. For a wide well, $q\to\pi/2a$ while $\kappa$ stays finite, so (2) grows as $a^3$, $P_b\to0$ and $m^*\to m_w$. For a very thin well, $q^2\to2mV_0$ and $\kappa\approx q^2a$, so $P_w/P_b\approx4mV_0a^2\to0$. The electron then lives in the barriers and $m^*\to m_b$.

The derivative of the energy with respect to the barrier height turned out to be the barrier probability. This is a case of the Hellmann-Feynman theorem, which gives the corresponding result for any stack of layers without an explicit formula for the energy. The probabilities themselves still have to be found from the wave function.

## 2. The Hamiltonian of a general stack

Let layer $j$ have band edge $V_j$, mass $m_{z,j}$ along the growth direction and mass $m_{p,j}$ in the plane. The assumptions are a single band, or a single valley with $k$ measured from its minimum; masses that do not depend on energy; and a principal axis of the mass tensor along $z$. The effective-mass equation is

$$\left[-\frac12\frac{\partial}{\partial z}\frac1{m_z(z)}\frac{\partial}{\partial z}-\frac{1}{2m_p(z)}\nabla_\parallel^2+V(z)\right]\Psi=E\Psi .$$

Nothing depends on the in-plane position $\mathbf r$, so we put $\Psi=e^{i\mathbf k\cdot\mathbf r}\psi(z)$. Then $\nabla_\parallel^2$ becomes $-k^2$, and

$$H(k)=-\frac12\frac{d}{dz}\frac1{m_z(z)}\frac{d}{dz}+V(z)+\frac{k^2}{2m_p(z)}.\tag{3}$$

At an interface $\psi$ and $\psi'/m_z$ are continuous. The second condition follows from integrating (3) across the interface: a jump in $\psi'/m_z$ would leave a delta function that no other term cancels. Neither condition contains $k$, so the functions on which $H(k)$ acts obey the same conditions at every $k$.

The kinetic operator must be Hermitian on these functions. For two bound functions $\phi$ and $\psi$, integrate by parts twice in a layer between $z_1$ and $z_2$:

$$-\frac12\int_{z_1}^{z_2}\left[\phi^*\left(\frac{\psi'}{m_z}\right)'-\left(\frac{\phi^{*\prime}}{m_z}\right)'\psi\right]dz
=-\frac12\left[\phi^*\frac{\psi'}{m_z}-\frac{\phi^{*\prime}}{m_z}\psi\right]_{z_1}^{z_2}.$$

The bracket contains continuous quantities alone. When the layers are added, the upper limit of one cancels the lower limit of the next, and the outermost terms vanish because the functions decay. Hence $\langle\phi|H\psi\rangle=\langle H\phi|\psi\rangle$.

## 3. The derivative with respect to $k^2$

Put $s=k^2$. Then $H=H_0+sW$, with $W(z)=1/[2m_p(z)]$. Let $\psi$ be a normalized bound state with energy $E(s)$. A bound level of this one-dimensional problem is non-degenerate and separated from the continuum, and $W$ is bounded, so $E$ and $\psi$ can be differentiated near $s=0$. From $E=\langle\psi|H|\psi\rangle$,

$$\frac{dE}{ds}=\left\langle\frac{d\psi}{ds}\Big|H\psi\right\rangle+\langle\psi|W|\psi\rangle+\left\langle\psi\Big|H\frac{d\psi}{ds}\right\rangle .$$

In the last term $H$ may be moved to the left, because $d\psi/ds$ obeys the same matching conditions as $\psi$. With $H\psi=E\psi$ the first and last terms add to

$$E\left[\left\langle\frac{d\psi}{ds}\Big|\psi\right\rangle+\left\langle\psi\Big|\frac{d\psi}{ds}\right\rangle\right]=E\,\frac{d}{ds}\langle\psi|\psi\rangle=0 .$$

What is left is

$$\frac{dE}{ds}=\langle W\rangle_s=\frac12\left\langle\frac1{m_p}\right\rangle_s .\tag{4}$$

The wave function does change with $s$, but to first order this change does not affect the energy.

## 4. The mass at the zone centre

Since $ds/dk=2k$, equation (4) gives the in-plane group velocity

$$\frac{dE}{dk}=k\left\langle\frac1{m_p}\right\rangle_k ,\tag{5}$$

valid while the state remains bound, with the average taken in the state at that $k$. A second derivative gives

$$\frac{d^2E}{dk^2}=\left\langle\frac1{m_p}\right\rangle_k+k\,\frac{d}{dk}\left\langle\frac1{m_p}\right\rangle_k .$$

The last term, which comes from the change of the wave function, vanishes at $k=0$. This is why a first-order theorem can yield a second derivative here. Because $m_p$ is constant in each layer, the average splits into layer integrals. For subband $n$,

$$\boxed{\frac1{m_n^*}=\sum_j\frac{P_{nj}}{m_{p,j}},\qquad P_{nj}=\int_{\text{layer }j}|\psi_n(z)|^2dz\ \text{ at }k=0}\tag{6}$$

The masses $m_{z,j}$ enter through the wave function, and hence through the weights, but they are not what is averaged. If the plane has two principal axes $x$ and $y$ common to all layers, the same steps with $s=k_x^2$ or $s=k_y^2$ give (6) for each axis.

The weights are positive and add to one, so $m_n^*$ lies between the smallest and largest layer masses. It also cannot exceed the average of the masses themselves. By the Cauchy-Schwarz inequality,

$$1=\Big(\sum_j\sqrt{P_{nj}m_{p,j}}\sqrt{P_{nj}/m_{p,j}}\Big)^2\le\Big(\sum_jP_{nj}m_{p,j}\Big)\frac1{m_n^*}.$$

Inverse masses are averaged because kinetic energy at given $k$ is proportional to the inverse mass, and energies are what add with probability weights.

The form of (3) matters. In a valley whose principal axes are tilted from $z$, or in coupled hole bands, $H$ also has terms linear in $k$. Then $\partial H/\partial k$ does not vanish at $k=0$, second-order coupling between subbands contributes to the curvature, and (6) with the bare in-plane masses is incomplete. For a single valley tilted in the $xz$ plane, with inverse-mass tensor $w$ in each layer, the phase factor $\exp[-ik_x\int(w_{xz}/w_{zz})\,dz]$ removes the linear term exactly. Formula (6) then holds along $x$ with $1/m_p$ replaced by $w_{xx}-w_{xz}^2/w_{zz}$ and $1/m_z$ by $w_{zz}$. This repair does not carry over to coupled hole bands.

## 5. The next term in the dispersion

Differentiate $(H-E)\psi_n=0$ with respect to $s$ at $s=0$:

$$(H_0-E_n)\frac{d\psi_n}{ds}=\left(\frac{dE_n}{ds}-W\right)\psi_n .$$

Project on another eigenstate $\psi_l$ of $H_0$. The term in $dE_n/ds$ drops out by orthogonality, so the component of $d\psi_n/ds$ along $\psi_l$ is $-W_{ln}/(E_l-E_n)$, where $W_{ln}=\langle\psi_l|W|\psi_n\rangle$. With a real wave function, differentiating (4) gives

$$\frac{d^2E_n}{ds^2}=2\left\langle\psi_n\Big|W\frac{d\psi_n}{ds}\right\rangle=-2\sum_{l\ne n}\frac{|W_{ln}|^2}{E_l-E_n}.$$

The Taylor term is half of this times $s^2$, so

$$E_n(k)=E_n(0)+\frac{k^2}{2m_n^*}-k^4\sum_{l\ne n}\frac{|W_{ln}|^2}{E_l-E_n}+\dots\tag{7}$$

The sum includes the continuum. For the lowest subband every denominator is positive, so the $k^4$ term cannot be positive: the electron shifts its weight towards layers with heavier in-plane mass, where in-plane motion costs less. For a higher subband, coupling to lower levels has the opposite sign, and the total has no fixed sign. If $m_p$ is uniform, $W_{ln}=0$ and the subband is parabolic.

## 6. A stepped GaAs/AlGaAs channel

Consider 6 nm of GaAs followed by 4 nm of Al$_{0.15}$Ga$_{0.85}$As, between thick Al$_{0.3}$Ga$_{0.7}$As barriers. The band edges are 0, 0.12 and 0.24 eV, and the masses are 0.067, 0.079 and 0.092 electron masses $m_e$. These are rough typical values, with the same mass along $z$ and in the plane. In eV and nm, the factor $1/2$ in the kinetic terms becomes $A=\hbar^2/2m_e=0.0381$ eV nm$^2$, and masses are counted in $m_e$.

The parabolic model binds two subbands, at 0.0528 and 0.1743 eV. In the order left barrier, GaAs, step, right barrier, the lower one has probabilities 0.0389, 0.8522, 0.1069 and 0.0021. Formula (6) gives

$$\frac{1}{m_1^*}=0.4225+12.7187+1.3530+0.0227=14.517,$$

so $m_1^*=0.0689\,m_e$, which is 2.8% above the GaAs mass. The upper subband has probabilities 0.1080, 0.3415, 0.4663 and 0.0842, and

$$\frac1{m_2^*}=1.1736+5.0976+5.9026+0.9150=13.089,$$

so $m_2^*=0.0764\,m_e$, which is 14% above GaAs. Only about a third of this electron is in GaAs. Averaging the masses instead would give 0.0693 and 0.0774 $m_e$, both larger, as the inequality requires.

The inverse masses were also found from the energies alone, computed at $k=0$, 0.01 and 0.02 nm$^{-1}$ from the matching conditions. The results, 14.516925 and 13.088850, agree with the probability averages to all printed digits.

A second case separates the two roles of mass. Keep the masses along $z$, and hence the probabilities, but assign in-plane masses 0.20, 0.50, 0.30 and 0.12 to the four layers. For the lower subband

$$\frac{0.0389}{0.20}+\frac{0.8522}{0.50}+\frac{0.1069}{0.30}+\frac{0.0021}{0.12}\approx2.27 .$$

The dispersion gives 2.2723, or $m_1^*\approx0.44\,m_e$. For the upper subband, probabilities and dispersion both give 3.4788, or $0.287\,m_e$. The order of the subband masses is now reversed, since the upper state has more weight in the layers with light in-plane mass.

Back in the original channel, the $k^4$ coefficient of the lower subband is $c=-0.0045$ eV nm$^4$, both from the dispersion and from the sum over states. To this order $\langle1/m_p\rangle_k=1/m_1^*+2ck^2/A$. At $k=0.4$ nm$^{-1}$ the correction is

$$-\frac{2(0.00453)(0.16)}{0.0381}=-0.038,$$

which gives 14.479. The velocity computed at that $k$ gives 14.475, and so does the average in the state at that $k$, as (5) requires. The remaining difference from 14.479 is of higher order in $k^2$.

## 7. Masses that depend on energy

In a III-V conduction band the mass grows with kinetic energy. A simple Kane estimate replaces each layer mass by

$$m_j(E)=m_j\left(1+\frac{E-V_j}{E_{g,j}}\right),$$

where $E_{g,j}$ is the band gap. Let $\lambda(E,s)$ be the eigenvalue of $H$ when all masses are frozen at energy $E$. The level satisfies $E=\lambda(E,s)$. Differentiating, and using (4) at frozen masses,

$$\frac{dE}{ds}=\frac{\partial\lambda}{\partial E}\frac{dE}{ds}+\langle W\rangle
\quad\Rightarrow\quad
\frac1{m^*}=\frac{\langle1/m_p(E)\rangle}{1-\partial\lambda/\partial E}.\tag{8}$$

The plain average is no longer sufficient. Raising $E$ makes every mass heavier and lowers the kinetic energy, so $\partial\lambda/\partial E<0$ and the denominator increases $m^*$ further.

With rough gaps of 1.42, 1.61 and 1.79 eV, the lower subband has $\langle1/m_p(E)\rangle=14.168$ and $\partial\lambda/\partial E=-0.0204$. Then $1/m_1^*=14.168/1.0204=13.88$ and $m_1^*=0.0720\,m_e$, the value that the Kane dispersion also gives. This is 4.6% above the parabolic result, a larger shift than the 2.8% produced by layer averaging. For the upper subband the mass becomes $0.0835\,m_e$, a rise of 9.3%, which in this estimate is smaller than its 14% layer effect. These shifts depend on the nonparabolicity coefficient, taken here as $1/E_g$, about 0.70 eV$^{-1}$ in GaAs, and equal along $z$ and in the plane. A GaAs coefficient of 0.61 eV$^{-1}$, scaled as $1/E_g$ in the other layers, gives 3.9% and 8.1%. The real GaAs band is also anisotropic at fourth order in $k$, which strengthens the in-plane effect. An estimate that includes this gives roughly 6% and 13%, so the shift of the upper subband may be comparable to its layer effect.

The energies move in opposite directions: the lower level rises from 0.0528 to 0.0535 eV, while the upper falls from 0.1743 to 0.1684 eV. At fixed wave function a lighter mass along $z$ raises the kinetic energy and a heavier one lowers it. At the lower level the GaAs mass is increased, but the step and barrier masses are reduced because $E<V_j$ there. The rise can come from these lighter layers alone, and it outweighs the lowering from GaAs.

The Kane estimate also binds a third subband, 0.9 meV below the barrier edge, where the parabolic model has none. So small a binding energy is not reliable with band offsets known roughly.

## 8. Relation to a real channel

Suppose that the channel holds a sheet density $n_s=5\times10^{11}$ cm$^{-2}$ of electrons. Among the effects that the flat-band parabolic result leaves out and that are sized here, the largest is the dependence of the mass on energy, with the shifts of 4.6% and 9.3% found above for the subband bottoms. The shift grows with in-plane energy: for the lower subband, at an in-plane energy near the thermal energy at 300 K, the mass defined by $\hbar k$ divided by the group velocity is about 8% above the parabolic $m_1^*$. The other effects were sized in the parabolic model. If the donors that supply the electrons all lie on one side, and there is no field beyond the other side, the field falls from $en_s/\epsilon$ to zero across the electron layer. Its average over the electrons is $en_s/2\epsilon$, which for a relative permittivity of 12.9 is about 0.035 MV/cm, far below the breakdown field of GaAs, which is roughly 0.4 MV/cm. Applied as a uniform tilt of 35 meV across the 10 nm, in either direction, it changes $m_1^*$ by about 0.2% at most and $m_2^*$ by less than 1%. Formula (6) still holds under the tilt, with new probabilities.

The tilt leaves out the barrier on the donor side, where the field is the full $en_s/\epsilon$, about 0.07 MV/cm or 7 meV per nm. This field lowers the barrier edge towards the donors. The tilt also understates the field in the step layer when the donors lie on that side, because most electrons are in the GaAs. With the field of the electrons treated self-consistently, donors 5 nm beyond the step layer raise $m_2^*$ by about 3%, and donors 5 nm beyond the GaAs raise it by less than 1%. With donors 10 nm away, the barrier edge at the donors lies below the upper level, which can then leak out and is no longer a true bound state. The lower subband stays bound in both cases, and its mass changes by less than 0.5%.

At 300 K the thermal energy is 25.9 meV and the zero-temperature Fermi energy is 17.4 meV, so the electrons are neither fully degenerate nor far from degeneracy. In the parabolic model with flat bands, about 1.4% of them occupy the upper subband, which raises the mass derived from the population-averaged inverse mass by 0.1%. This share depends on the level spacing: the field of donors 5 nm beyond the step layer raises it to about 2.5%. At the wavevector where the in-plane energy is about the thermal energy, the change of the wave function alters $\langle1/m_p\rangle$ by $-0.08\%$. In flat barriers the tails are short: across 10 nm the probability density falls by a factor of about $10^{-6}$ for the lower subband and $3\times10^{-4}$ for the upper.

Spin-orbit terms at the interfaces, dressing of the electron by lattice vibrations, alloy disorder and interface roughness are left out and have not been sized. For this channel, (6) therefore gives the part of the mass due to the layer composition; a mass wanted to better than several per cent needs at least the energy dependence in (8). The values for flat barriers, the Kane estimate and the uniform tilt are in the numerical output.

## Numbers as computed

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
left Al0.3Ga0.7As: thick, edge 0.24 eV, mass 0.092 m_e, 1/mass 10.8696 1/m_e, gap 1.79 eV
GaAs: 6.0 nm, edge 0.00 eV, mass 0.067 m_e, 1/mass 14.9254 1/m_e, gap 1.42 eV
Al0.15Ga0.85As: 4.0 nm, edge 0.12 eV, mass 0.079 m_e, 1/mass 12.6582 1/m_e, gap 1.61 eV
right Al0.3Ga0.7As: thick, edge 0.24 eV, mass 0.092 m_e, 1/mass 10.8696 1/m_e, gap 1.79 eV
--- subband 1: energy 0.05284 eV, finite elements 0.05284 eV
layer probabilities, left to right: 0.03887 0.85215 0.10689 0.00208
contributions P/m (1/m_e): 0.4225 12.7187 1.3530 0.0227
inverse mass from probabilities 14.516925 1/m_e
inverse mass from dispersion    14.516925 1/m_e
in-plane mass 0.06889 m_e; average of masses instead 0.06931 m_e
mass excess over GaAs 2.81 percent
k^4 coefficient: dispersion -0.00453, state sum -0.00453 eV nm^4
at k = 0.4 1/nm: slope/(2Ak) 14.47535, average at that k 14.47535 1/m_e
Kane estimate: energy 0.05347 eV, mass 0.07202 m_e, shift 4.56 percent
Kane mean inverse mass 14.1678 1/m_e, level derivative -0.02042, inverse in-plane mass 13.8844 1/m_e
mass with band tilt up / down to the right: 0.06881 / 0.06904 m_e
barrier probability decay length 0.744 nm; factor over 10 nm 1.45e-06
--- subband 2: energy 0.17426 eV, finite elements 0.17427 eV
layer probabilities, left to right: 0.10797 0.34154 0.46631 0.08418
contributions P/m (1/m_e): 1.1736 5.0976 5.9026 0.9150
inverse mass from probabilities 13.088850 1/m_e
inverse mass from dispersion    13.088850 1/m_e
in-plane mass 0.07640 m_e; average of masses instead 0.07740 m_e
mass excess over GaAs 14.03 percent
k^4 coefficient: dispersion -0.01402, state sum -0.01401 eV nm^4
at k = 0.4 1/nm: slope/(2Ak) 12.96466, average at that k 12.96466 1/m_e
Kane estimate: energy 0.16844 eV, mass 0.08349 m_e, shift 9.28 percent
Kane mean inverse mass 12.5137 1/m_e, level derivative -0.04482, inverse in-plane mass 11.9769 1/m_e
mass with band tilt up / down to the right: 0.07601 / 0.07703 m_e
barrier probability decay length 1.255 nm; factor over 10 nm 3.46e-04
--- bound subbands: parabolic 2, Kane 3
highest Kane subband lies 0.913 meV below the barrier edge
--- test with unrelated in-plane masses (m_e): 0.20 0.50 0.30 0.12
subband 1: probabilities 2.272337, dispersion 2.272337 1/m_e
subband 2: probabilities 3.478816, dispersion 3.478816 1/m_e
--- operating conditions
sheet density 5.0e+11 1/cm^2, relative permittivity 12.9, mean field 0.0351 MV/cm
band tilt across 10 nm 35.1 meV
temperature 300 K, thermal energy 25.85 meV
zero-temperature Fermi energy above subband 1: 17.38 meV
chemical potential minus subband 1 at 300 K: -1.60 meV
fraction of electrons in subband 2: 1.409 percent
population-averaged inverse mass gives 0.06898 m_e
thermal wavevector 0.2162 1/nm; inverse-mass change there -0.079 percent
```
